\section*{Boys-Handy equations and why energy stationarity cannot determine the Jastrow factor}

Take two electrons in a spin singlet, held in a harmonic trap of frequency $\omega$. In Hartree atomic units the Hamiltonian is
\begin{equation}
H=\sum_{i=1}^{2}\left(-\tfrac12\nabla_i^2+\tfrac12\omega^2r_i^2\right)+\frac1r,\qquad r=|\mathbf r_1-\mathbf r_2| .
\end{equation}
Write the spatial wavefunction as $e^{\tau}\Phi$, where $\Phi=e^{-\alpha s/2}$ with $s=r_1^2+r_2^2$ is a doubly occupied Gaussian orbital, and $\tau=u(r)$ is a correlation exponent, or Jastrow exponent. The product rule gives
\begin{equation}
-\tfrac12\nabla_i^2(e^{u}\Phi)=e^{u}\left[-\tfrac12\nabla_i^2\Phi-\nabla_iu\cdot\nabla_i\Phi-\tfrac12\left(\nabla_i^2u+|\nabla_iu|^2\right)\Phi\right].
\end{equation}
Each electron has $\nabla_i^2u=u''+2u'/r$ and $|\nabla_iu|^2=u'^2$. The gradients $\nabla_1u=-\nabla_2u$ point along $\mathbf r_1-\mathbf r_2$, and $\nabla_i\Phi=-\alpha\mathbf r_i\Phi$, so $-\sum_i\nabla_iu\cdot\nabla_i\Phi=\alpha ru'\Phi$. With $-\frac12\sum_i\nabla_i^2\Phi=(3\alpha-\frac12\alpha^2s)\Phi$, the local energy $w=(e^{u}\Phi)^{-1}H(e^{u}\Phi)$ is
\begin{equation}
w=3\alpha+\tfrac12(\omega^2-\alpha^2)s+\frac1r-u''-\frac{2u'}{r}-u'^2+\alpha ru' .
\label{w}
\end{equation}
Now set $\omega=\alpha=\frac12$ and $u=\ln(1+r/2)$. Then $u'=1/(2+r)$ and $u''=-u'^2$, so these two terms cancel, and
\begin{equation}
w=\frac32+\frac1r-\frac{2}{r(2+r)}+\frac{r}{2(2+r)}=\frac32+\frac{1+r/2}{2+r}=2 .
\end{equation}
The local energy is constant, so $e^\tau\Phi$ is an eigenfunction with $E=2$ hartree. It is positive everywhere and therefore cannot be orthogonal to the nodeless ground state; it is the ground state.

Suppose this $\tau$ were unknown, and one tried $\tau=cg$ with $g=\ln(1+r/2)$, hoping to find $c=1$ from the energy $E_{\rm TC}(c)=\langle w\rangle$, the average of $w$ over $\Phi^2$. The distance $r$ has the density $r^2e^{-\alpha r^2/2}$, and the terms of $w$ linear in $c$ integrate to zero because
\begin{equation}
r^2e^{-\alpha r^2/2}\left(g''+\frac{2g'}{r}-\alpha rg'\right)=\frac{d}{dr}\left(r^2e^{-\alpha r^2/2}g'\right).
\end{equation}
With $\langle s\rangle=3/\alpha$ and $\langle1/r\rangle=\sqrt{2\alpha/\pi}$, what remains is
\begin{equation}
E_{\rm TC}(c)=\frac{3\alpha}{2}+\frac{3\omega^2}{2\alpha}+\sqrt{\frac{2\alpha}{\pi}}-c^2\langle g'^2\rangle .
\label{parabola}
\end{equation}
At $\alpha=\frac12$ this is $0.75+0.75+0.56419-0.06419\,c^2$ hartree. The parabola opens downward. It passes through the correct energy at $c=1$ with slope $-0.128$ hartree, and also at $c=-1$, where the correlation has the wrong sign. Its one stationary point is the maximum at $c=0$, where there is no correlation at all. At $c=10$ the energy is $-4.35$ hartree. The energy is right at the right $c$, yet nothing in its derivative marks the place.

The general setting is $N$ electrons with $H=-\frac12\sum_i\nabla_i^2+V$, where $V$ is real and multiplicative. Let $\Phi$ be a real Slater determinant and $\tau=\sum_{i<j}g(\mathbf r_i,\mathbf r_j)$ with $g$ real and symmetric. Sums over spin are understood in all brackets. The functions are assumed regular enough at infinity and at coalescence for partial integration to leave no boundary terms. A cusp linear in $r_{ij}$ is allowed, since its gradient is finite and the surface of a small sphere around the coalescence point shrinks to zero.

The function $\Psi=e^\tau\Phi$ is an exact eigenfunction if and only if the residual $(H-E)e^\tau\Phi$ vanishes. A trial function with finitely many parameters cannot in general achieve this. One can require that as many projections of the residual vanish as there are unknowns, and the choice of test functions defines the method. The Rayleigh-Ritz choice follows from the energy quotient: for real functions,
\begin{equation}
\frac{\partial}{\partial q}\frac{\langle\Psi|H\Psi\rangle}{\langle\Psi|\Psi\rangle}=\frac{2\langle\partial_q\Psi|(H-E)\Psi\rangle}{\langle\Psi|\Psi\rangle}=0 .
\end{equation}
Its integrands contain $e^{2\tau}=\prod_{i<j}e^{2g(\mathbf r_i,\mathbf r_j)}$, which couples all electrons at once and leads to $3N$-dimensional integrals. A vanishing residual stays zero under any positive weight, so one may insert $e^{-2\tau}$:
\begin{equation}
\langle\partial_q\Psi|e^{-2\tau}(H-E)\Psi\rangle=0 .
\label{weighted}
\end{equation}
This is a change of method and not a rewriting of the variational condition. For an inexact $\Psi$ the two have in general different solutions.

Let $p$ be an orbital parameter and $c_k$ a parameter of $\tau$, and write $\theta_k=\partial\tau/\partial c_k$. The product rule gives $\partial_p\Psi=e^\tau\partial_p\Phi$ and $\partial_k\Psi=e^\tau\theta_k\Phi$, while a change of normalization gives $\Psi$ itself. Inserted in (\ref{weighted}), these three variations yield the Boys-Handy equations
\begin{align}
\langle e^{-\tau}\Phi|(H-E)e^{\tau}\Phi\rangle&=0,\label{bhe}\\
\langle e^{-\tau}\partial_p\Phi|(H-E)e^{\tau}\Phi\rangle&=0,\label{bho}\\
\langle e^{-\tau}\theta_k\Phi|(H-E)e^{\tau}\Phi\rangle&=0.\label{bhj}
\end{align}
They fix the energy, the orbitals and the Jastrow parameters in turn. An exact $e^\tau\Phi$ satisfies them all; a solution for finitely many parameters need not be exact.

Moving the real factor $e^{-\tau}$ to the right produces the transcorrelated Hamiltonian $\bar H=e^{-\tau}He^\tau$. The product rule used above, now for general $\tau$, gives
\begin{equation}
\bar H=H-\sum_i\left[\tfrac12\nabla_i^2\tau+\nabla_i\tau\cdot\nabla_i+\tfrac12|\nabla_i\tau|^2\right].
\label{hbar}
\end{equation}
Abbreviate $g_{ij}=g(\mathbf r_i,\mathbf r_j)$. Then $\nabla_i\tau=\sum_{j\ne i}\nabla_ig_{ij}$, and the square splits into
\begin{equation}
\tfrac12|\nabla_i\tau|^2=\tfrac12\sum_{j\neq i}|\nabla_ig_{ij}|^2+\sum_{\substack{j<k\\ j,k\ne i}}\nabla_ig_{ij}\cdot\nabla_ig_{ik}.
\end{equation}
Collecting pairs and triples, one has $\bar H=H-\sum_{i<j}K_{ij}-\sum_{i<j<k}L_{ijk}$ with
\begin{align}
K_{ij}&=\tfrac12\left(\nabla_i^2g_{ij}+\nabla_j^2g_{ij}+|\nabla_ig_{ij}|^2+|\nabla_jg_{ij}|^2\right)+\nabla_ig_{ij}\cdot\nabla_i+\nabla_jg_{ij}\cdot\nabla_j,\\
L_{ijk}&=\nabla_ig_{ij}\cdot\nabla_ig_{ik}+\nabla_jg_{ji}\cdot\nabla_jg_{jk}+\nabla_kg_{ki}\cdot\nabla_kg_{kj}.
\end{align}
In the energy and orbital equations the many-electron exponentials have gone, and the operators act on at most three electrons. The Jastrow equation multiplies them by the further pair sum $\theta_k$. The price is the term $\nabla_i\tau\cdot\nabla_i$, which makes $\bar H$ non-Hermitian. The gain at short distance is visible in (\ref{w}): if $u'(0)=\frac12$, the term $-2u'/r$ cancels the divergence of $1/r$.

For free orbital variations, replace the occupied orbital $\varphi_i$ by $\varphi_i+\eta\chi$. The derivative of $\Phi$ is the determinant with $\varphi_i$ replaced by $\chi$. If $\chi$ is another occupied orbital, two columns coincide and the derivative vanishes. If $\chi=\varphi_i$, it is $\Phi$ and (\ref{bho}) repeats the energy equation. New conditions come from orbitals $\varphi_a$ orthogonal to the occupied ones:
\begin{equation}
\langle\Phi_i^a|\bar H|\Phi\rangle=0,
\end{equation}
where $E$ has dropped out because $\langle\Phi_i^a|\Phi\rangle=0$. For $\tau=0$ this is the Brillouin condition of Hartree-Fock theory. If two spin orbitals share a spatial function, $\partial_p\Phi$ is the sum of the two replacements.

The Jastrow functions $\theta_k$ must not repeat what the orbitals already do. Every term of the determinant is a product with one orbital per electron, and multiplication by $\sum_if(\mathbf r_i)$ attaches $f$ to one orbital at a time. Hence $\sum_if(\mathbf r_i)\Phi$ is the sum of the determinants in which one orbital $\varphi_j$ is replaced by $f\varphi_j$. If the orbitals are free to vary in these directions, a one-body part of $\tau$ produces an equation that already follows from the orbital and energy equations. A constant in $\tau$ likewise repeats (\ref{bhe}). Such parameters have to be removed, or the equations are dependent.

The energy equation (\ref{bhe}) gives $E=E_{\rm TC}=\langle\bar H\rangle$, where $\langle A\rangle=\langle\Phi|A|\Phi\rangle/\langle\Phi|\Phi\rangle$. For each electron,
\begin{equation}
\nabla_i\cdot(\Phi^2\nabla_i\tau)=2\Phi\left[\tfrac12\nabla_i^2\tau+\nabla_i\tau\cdot\nabla_i\right]\Phi .
\end{equation}
The left side integrates to zero, so the first two terms in the bracket of (\ref{hbar}) have no expectation value, and
\begin{equation}
E_{\rm TC}=\langle H\rangle-\tfrac12\sum_i\langle|\nabla_i\tau|^2\rangle .
\label{etc}
\end{equation}
This is the general form of (\ref{parabola}), where both electrons contribute $c^2g'^2$ and the factor $\frac12$ leaves one. Differentiating at fixed $\Phi$ gives
\begin{equation}
\frac{\partial E_{\rm TC}}{\partial c_k}=-\sum_i\langle\nabla_i\tau\cdot\nabla_i\theta_k\rangle .
\label{slope}
\end{equation}
Neither $V$ nor $E$ appears on the right. The electron repulsion, which is the reason for having a Jastrow factor, can influence this condition only indirectly, through $\Phi$.

For a linear family $\tau=\sum_lc_lg_l$, where each $g_l$ is a pair sum, (\ref{slope}) becomes
\begin{equation}
\frac{\partial E_{\rm TC}}{\partial c_k}=-\sum_lG_{kl}c_l,\qquad G_{kl}=\sum_i\langle\nabla_ig_k\cdot\nabla_ig_l\rangle .
\end{equation}
If all slopes vanish, multiplication by $c_k$ and summation give $\sum_i\langle|\nabla_i\tau|^2\rangle=0$. An average of squares vanishes only if $\nabla_i\tau=0$ wherever $\Phi\neq0$, so a continuous $\tau$ is constant. The matrix of second derivatives is $-G$, which has no positive eigenvalue, so this point is a maximum. Replacing a non-constant $\tau$ by $\lambda\tau$ and letting $\lambda$ grow sends $E_{\rm TC}$ to $-\infty$. If the orbitals are made stationary as well, the constant $\tau$ leaves $\partial_p\langle H\rangle=0$, which is the Hartree-Fock condition within the chosen orbitals. Stationarity therefore leads back to the uncorrelated determinant.

Fixing part of $\tau$ in advance does not cure this. With $\tau=\tau_0+\sum_lc_lg_l$, where $\tau_0$ might carry the cusp, (\ref{slope}) gives
\begin{equation}
\sum_lG_{kl}c_l=-\sum_i\langle\nabla_i\tau_0\cdot\nabla_ig_k\rangle .
\end{equation}
A nontrivial solution can now exist, but it is the $\tau$ with the smallest mean square gradient in the family. It is selected for being flat, not for solving the Schrödinger equation.

One might instead let the bra differ from the ket. Since $\partial_k\bar H=\bar H\theta_k-\theta_k\bar H$, exact left and right eigenfunctions $X$ and $F$ of $\bar H$ with eigenvalue $E$ give
\begin{equation}
\langle X|\bar H\theta_k-\theta_k\bar H|F\rangle=(E-E)\langle X|\theta_kF\rangle=0
\end{equation}
for every $\tau$. The similarity transformation leaves the eigenvalue unchanged, so stationarity then holds identically and again selects nothing. Here $F=e^{-\tau}\Psi$ is in general a correlated function and not a determinant.

The same commutator, taken between determinants, shows how the Boys-Handy condition differs from stationarity:
\begin{equation}
\frac{\partial E_{\rm TC}}{\partial c_k}=\langle(\bar H-E)\theta_k\rangle-\langle\theta_k(\bar H-E)\rangle .
\end{equation}
Equation (\ref{bhj}) sets the second term to zero. At an exact solution that term vanishes because $(\bar H-E)\Phi=0$, while the first does not vanish in general, because $\bar H$ is not Hermitian and $\Phi$ is not its left eigenfunction. Along the scaling direction $\theta=\tau$ the slope is $-\sum_i\langle|\nabla_i\tau|^2\rangle$, negative for every non-constant $\tau$. The orbital derivative has the same structure,
\begin{equation}
\frac{\partial E_{\rm TC}}{\partial p}=\frac{\langle\partial_p\Phi|(\bar H-E)\Phi\rangle+\langle\Phi|(\bar H-E)\partial_p\Phi\rangle}{\langle\Phi|\Phi\rangle},
\end{equation}
and (\ref{bho}) keeps the first term alone.

These identities were tested on three spin-polarized fermions in one dimension, with a trap of unit frequency, the repulsion $1/[1+(x-y)^2]$, the three lowest oscillator orbitals and $g(x,y)=0.08(x-y)^2-0.02x^2y^2$. The value $\langle H\rangle=5.463$ hartree falls by $0.2988$ hartree when $\bar H$ is applied directly, and (\ref{etc}) gives the same decrease. The quadrature grid fixes matrix elements of the repulsion only to a few parts in $10^4$ hartree, but the repulsion cancels from this difference. For a rotation of the third orbital towards the fifth oscillator function, the bra projection is $0.21$ and the ket projection $-0.62$ hartree. Their sum, $-0.41$ hartree, is the derivative of the energy found by finite differences. The two projections differ even in sign, so annulling one is quite unlike annulling the sum.

In the two-electron trap, $\bar H\Phi=w\Phi$ and $\partial_\alpha\Phi=-\frac12s\Phi$. With $\theta$ the derivative of $u$ with respect to its parameter, the Boys-Handy equations reduce to
\begin{equation}
E=\langle w\rangle,\qquad\langle s(w-E)\rangle=0,\qquad\langle\theta(w-E)\rangle=0 .
\end{equation}
The last two ask that the fluctuations of the local energy be uncorrelated with $s$ and with $\theta$ when averaged over $\Phi^2$. For $\tau=cg$ at $\alpha=\frac12$ the Jastrow condition can be solved by hand. Let $M=\langle g'^2\rangle$, $a=\langle g/r\rangle-\langle g\rangle\langle1/r\rangle$ and $q=\langle gg'^2\rangle-\langle g\rangle\langle g'^2\rangle$. Partial integration gives $\langle g(-g''-2g'/r+\alpha rg')\rangle=M$, so the condition reads
\begin{equation}
a+Mc-qc^2=0 .
\end{equation}
At $c=1$ the local energy is constant, so $c=1$ is a root and $a=q-M$. Factorization gives
\begin{equation}
(c-1)\,(M-q-qc)=0,
\end{equation}
with the second root $c=M/q-1$. Because $g$ increases with $r$ while $g'^2$ decreases, $q$ is negative and this root lies below $-1$. The false candidate $c=-1$, which the energy could not tell from $c=1$, is rejected. The second root, near $c=-10.9$, solves the Jastrow condition alone; the orbital condition is not met there at $\alpha=\frac12$. It is a warning that the projections are nonlinear in the parameters: it belongs to the wrong sign of correlation, and by (\ref{parabola}) its energy lies below 2 hartree. A low transcorrelated energy is no argument for a solution.

Solved for both parameters from the best uncorrelated Gaussian ($\alpha=0.4211$ bohr$^{-2}$, $E=2.03994$ hartree), the equations give $\alpha=0.500000$ bohr$^{-2}$, $c=1.000000$ and $E=2.000000$ hartree (54.423 eV), the exact state. There the energy has the slopes $-0.128$ hartree in $c$ and $0.506$ hartree bohr$^2$ in $\alpha$. It is stationary in neither.

A Jastrow factor that cannot represent the exact state is the more usual situation. Take
\begin{equation}
u=\frac{r}{2(1+br)},\qquad u'=\frac{1}{2(1+br)^2},
\end{equation}
which has the correct slope $\frac12$ at $r=0$ and one nonlinear parameter $b$. From (\ref{etc}), with $\langle H\rangle$ independent of $b$,
\begin{equation}
\frac{\partial E_{\rm TC}}{\partial b}=-\frac{\partial}{\partial b}\left\langle\frac{1}{4(1+br)^4}\right\rangle=\left\langle\frac{r}{(1+br)^5}\right\rangle>0 .
\end{equation}
No finite $b$ is stationary. As $b\to\infty$ the gradient of $u$ disappears and the energy rises to the uncorrelated value; as $b\to0$ it falls to $\frac14$ hartree below that value.

The Boys-Handy equations nevertheless have a solution, $\alpha=0.4978$ bohr$^{-2}$ and $b=0.2116$ bohr$^{-1}$, with $E=2.00048$ hartree (54.436 eV). The error of 0.48 millihartree against the exact energy compares with 39.94 millihartree for the best uncorrelated Gaussian, so $1-0.48/39.94$, or about 99\%, of that error has been removed. The Rayleigh-Ritz minimum for the same function lies at $b=0.2027$ bohr$^{-1}$ with an error of 0.06 millihartree. It is closer, and it is an upper bound.

The Boys-Handy energy is not a bound, although it happens to lie above 2 hartree here. For $u=c\ln(1+0.4\,r)$ the same equations have the solution $\alpha=0.5023$ bohr$^{-2}$ and $c=1.1545$ with $E=1.9990$ hartree, which is below the exact energy. Away from a solution the deviations are larger. In the family with parameter $b$, at the $\alpha$ of its Boys-Handy solution, $b=0.1$ bohr$^{-1}$ gives $1.9458$ hartree and $b=1$ bohr$^{-1}$ gives $2.0573$ hartree. By continuity some $b$ between 0.1 and 0.2116 bohr$^{-1}$ gives 2 hartree, although no member of this family is the exact state.

Near a Boys-Handy solution the energy changes in general to first order in the parameters, where a variational energy changes to second order. The slope in $b$ is $0.310$ hartree bohr, so moving $b$ to its Rayleigh-Ritz value changes $E_{\rm TC}$ by about $0.310\times(0.2027-0.2116)=-0.0028$ hartree. That is several times the error of the solution itself. The projections must therefore be converged tightly, and the quality of $\tau$ has to be judged by the residual, not by how low the energy lies.

\section*{Computed results}
\begin{verbatim}
MODEL A: three fermions in one dimension
Jastrow coefficients c1, c2 (a.u.): 0.08, -0.02
<H> without Jastrow: 5.463166 hartree
E_TC from exp(-tau) H exp(tau): 5.164366 hartree
E_TC from gradient formula: 5.164366 hartree
orbital bra projection: 0.212046 hartree
orbital ket projection: -0.619339 hartree
orbital derivative of E_TC: -0.407293 hartree
MODEL B: two electrons in a harmonic trap
trap frequency omega: 0.50 hartree
ground energy, radial diagonalization: 2.00000 hartree
uncorrelated Gaussian: alpha = 0.42110 bohr^-2
uncorrelated Gaussian: E = 2.039940 hartree
Jastrow c ln(1+r12/2), Boys-Handy solution:
  alpha = 0.500000 bohr^-2
  c = 1.000000 (dimensionless)
  E_TC = 2.000000 hartree = 54.4228 eV
  mean of (dg/dr12)^2: 0.064190 bohr^-2
  slope dE_TC/dc: -0.128379 hartree
  slope dE_TC/dalpha: 0.505980 hartree bohr^2
  E_TC at c =  -1.0, same alpha: 2.000000 hartree
  E_TC at c =   0.0, same alpha: 2.064190 hartree
  E_TC at c =   1.0, same alpha: 2.000000 hartree
  E_TC at c =   2.0, same alpha: 1.807431 hartree
  E_TC at c =  10.0, same alpha: -4.354769 hartree
Jastrow r12/(2(1+b r12)), Boys-Handy solution:
  alpha = 0.49785 bohr^-2
  b = 0.21155 bohr^-1
  E_TC = 2.000480 hartree = 54.4358 eV
  E_TC minus exact 2 hartree: 0.4799 millihartree
  slope dE_TC/db: 0.310375 hartree bohr
  E_TC at b =  0.10000 bohr^-1, same alpha: 1.945804 hartree
  E_TC at b =  0.21155 bohr^-1, same alpha: 2.000480 hartree
  E_TC at b =  1.00000 bohr^-1, same alpha: 2.057255 hartree
  E_TC at b = 10.00000 bohr^-1, same alpha: 2.062968 hartree
  E_TC for tau = 0, same alpha: 2.062987 hartree
Same Jastrow, Rayleigh-Ritz minimum:
  alpha = 0.49770 bohr^-2
  b = 0.20272 bohr^-1
  E = 2.000062 hartree
  E minus exact 2 hartree: 0.0618 millihartree
\end{verbatim}
